# When field raises the permittivity of an antiferroelectric: a biquadratic Landau criterion: a program that tests the result

```python
# Result under test: for the energy density
#   G = a P^2/2 + b P^4/4 + al A^2/2 + be A^4/4 + g P^2 A^2/2 - E P
# (P polarization, A antipolar amplitude, E field, al < 0, b and be > 0),
# eliminating A gives E = a_eff P + b_eff P^3 with
#   a_eff = a - g al/be,  b_eff = b - g^2/be,
# so the permittivity first rises with field exactly when g^2 > b be.
# Units of the example: P, A in uC/cm2; E in MV/cm; energy in J/cm3.
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq, minimize_scalar

EPS0 = epsilon_0 * 1e10          # (uC/cm2)/(MV/cm)


def effective(c):
    a, b, al, be, g = c
    return a - g * al / be, b - g * g / be


def energy(P, s, c, delta=0.0):
    """Energy density at zero field; s = A^2, delta = sixth-order coefficient."""
    a, b, al, be, g = c
    return (a * P**2 / 2 + b * P**4 / 4 + al * s / 2 + be * s**2 / 4
            + delta * s**3 / 6 + g * P**2 * s / 2)


def newton_state(E, c):
    """Follow the antipolar stationary point of the two-variable energy."""
    a, b, al, be, g = c
    x = np.array([0.0, np.sqrt(-al / be)])
    for field in np.linspace(0, E, 21)[1:]:
        for _ in range(12):
            P, A = x
            grad = np.array([a*P + b*P**3 + g*P*A*A - field,
                             al*A + be*A**3 + g*P*P*A])
            hess = np.array([[a + 3*b*P*P + g*A*A, 2*g*P*A],
                             [2*g*P*A, al + 3*be*A*A + g*P*P]])
            x = x - np.linalg.solve(hess, grad)
    return x


def numeric_chi(E, c, h):
    return (newton_state(E + h, c)[0] - newton_state(E - h, c)[0]) / (2 * h)


def flow(E, P, A, c, rate=2.0, steps=40000):
    """Overdamped relaxation in the two-variable energy."""
    a, b, al, be, g = c
    for _ in range(steps):
        dP = a*P + b*P**3 + g*P*A*A - E
        dA = al*A + be*A**3 + g*P*P*A
        P, A = P - rate * dP, A - rate * dA
    return P, A


def eliminated(fun, P, smax):
    """Minimum over s = A^2 >= 0 at fixed P, found numerically."""
    r = minimize_scalar(lambda s: fun(P, s), bounds=(0, smax), method="bounded",
                        options={"xatol": 1e-11 * smax, "maxiter": 500})
    return r.fun


def numeric_coefficients(fun, h, smax):
    """Coefficients of P^2/2 and P^4/4 in the numerically eliminated energy."""
    w0, w1, w2 = [eliminated(fun, k * h, smax) for k in (0, 1, 2)]
    return (16*w1 - w2 - 15*w0) / (6*h*h), (w2 - 4*w1 + 3*w0) / (3*h**4)


# ---- criterion on random coefficients, both signs of the coupling
rng = np.random.default_rng(4)
n_rise = n_fall = 0
while n_rise + n_fall < 60:
    b_r, be_r = rng.uniform(0.5, 2, 2)
    al_r, aeff_r = -rng.uniform(0.5, 1.5), rng.uniform(0.5, 1.5)
    ratio = rng.uniform(-0.8, 2.5)
    if abs(abs(ratio) - 1) < 0.05:
        continue
    g_r = ratio * np.sqrt(b_r * be_r)
    c_r = (aeff_r + g_r * al_r / be_r, b_r, al_r, be_r, g_r)
    E_r, h_r = 0.01 * aeff_r, 1e-3 * aeff_r
    chi_zero = numeric_chi(0.0, c_r, h_r)
    change = numeric_chi(E_r, c_r, h_r) / chi_zero - 1
    predicted = -3 * effective(c_r)[1] * E_r**2 / aeff_r**3
    assert abs(change / predicted - 1) < 0.03   # next order in E^2 is about 1%
    assert (change > 0) == (g_r**2 > b_r * be_r)
    n_rise += change > 0
    n_fall += change < 0
assert n_rise > 5 and n_fall > 5

# ---- boundedness: strong negative coupling is excluded, positive is not
angle = np.linspace(0, np.pi / 2, 2001)
u, v = np.cos(angle)**2, np.sin(angle)**2
def lowest_quartic(g_t):
    return np.min(0.8 * u*u / 4 + 1.7 * v*v / 4 + g_t * u * v / 2)
root = np.sqrt(0.8 * 1.7)
assert lowest_quartic(-1.05 * root) < 0 < lowest_quartic(-0.95 * root)
assert lowest_quartic(3 * root) > 0

# ---- case where A vanishes continuously before the divergence
c_j = (0.5, 1.0, -0.3, 1.0, 1.1)
ae_j, be_j = effective(c_j)
Pc_j = np.sqrt(0.3 / 1.1)
assert be_j < 0 and Pc_j**2 < ae_j / (3 * -be_j)
def curvature(P, h=2e-3):
    w = [eliminated(lambda p, s: energy(p, s, c_j), P + k*h, 1.2)
         for k in (-1, 0, 1)]
    return (w[0] - 2*w[1] + w[2]) / h**2
below, above = curvature(Pc_j - 3e-3), curvature(Pc_j + 3e-3)
assert abs(below - (ae_j + 3*be_j*(Pc_j - 3e-3)**2)) < 1e-3
assert abs((above - below) / (2 * 1.1 * 0.3) - 1) < 0.03  # finite offset in P

# ---- worked example: round coefficients, rough lead zirconate film regime
a, b, al, be, g = c = (-0.05, 4e-5, -0.08, 5e-5, 6e-5)
a_eff, b_eff = effective(c)
A0 = np.sqrt(-al / be)
smax = 4 * A0**2
num_a, num_b = numeric_coefficients(lambda P, s: energy(P, s, c), 2.0, smax)
assert abs(num_a / a_eff - 1) < 1e-6 and abs(num_b / b_eff - 1) < 1e-5

P_s = np.sqrt(a_eff / (-3 * b_eff))
E_F = 2 * a_eff * P_s / 3
P_c = np.sqrt(-al / g)
E_A = P_c * (a + b * P_c**2)
P_polar_spinodal = np.sqrt(-a / (3 * b))
assert P_s < P_c and P_polar_spinodal < P_c

# relaxation across the two switching fields
assert flow(0.99 * E_F, 0.0, A0, c)[1] > 10
P_up, A_up = flow(1.01 * E_F, 0.0, A0, c)
assert A_up < 1e-3 and P_up > P_c
assert flow(1.1 * E_A, 1.02 * P_c, 1e-2, c)[1] < 1e-2
assert flow(0.9 * E_A, 1.02 * P_c, 1e-2, c)[1] > 10

def branch_P(E):
    return 2 * P_s * np.sin(np.arcsin(E / E_F) / 3)

def polar_P(E):
    return brentq(lambda P: a*P + b*P**3 - E, P_polar_spinodal, 100)

def eps(inverse_chi):
    return 1 + 1 / (EPS0 * inverse_chi)

def energy_difference(E):
    P1, P2 = branch_P(E), polar_P(E)
    return (-al**2/(4*be) + a_eff*P1**2/2 + b_eff*P1**4/4 - E*P1
            - (energy(P2, 0.0, c) - E*P2))

E_eq = brentq(energy_difference, E_A, 0.999 * E_F)
Pg, Ag = np.meshgrid(np.linspace(0, 60, 601), np.linspace(0, 60, 601))
def global_A(E):
    return Ag.flat[np.argmin(energy(Pg, Ag**2, c) - E * Pg)]
assert abs(global_A(0.0) - A0) < 0.2
assert global_A(0.98 * E_eq) > 10 and global_A(1.02 * E_eq) < 0.2

table = []
for frac in (0.0, 0.25, 0.5, 0.75, 0.9):
    E = frac * E_F
    P = branch_P(E)
    A = np.sqrt((-al - g * P**2) / be)
    chi = 1 / (a_eff * (1 - 4 * np.sin(np.arcsin(frac) / 3)**2))
    fast = a_eff + (3*b - g*g/be) * P**2
    P_frozen = brentq(lambda p: a_eff*p + b*p**3 - E, -1, 100)
    frozen = a_eff + 3 * b * P_frozen**2
    Pn, An = newton_state(E, c)
    assert abs(Pn - P) < 1e-8 and abs(An - A) < 1e-8
    assert abs(numeric_chi(E, c, 1e-4 * E_F) / chi - 1) < 1e-5
    h = 1e-3   # fast probe: force on P differentiated at fixed A
    force = lambda p: a*p + b*p**3 + g*p*An**2
    assert abs((force(Pn+h) - force(Pn-h)) / (2*h) / fast - 1) < 1e-6
    force0 = lambda p: a*p + b*p**3 + g*p*A0**2
    assert abs(force0(P_frozen) - E) < 1e-9
    assert abs((force0(P_frozen+h) - force0(P_frozen-h))/(2*h)/frozen - 1) < 1e-6
    table.append((E, P, A, eps(1/chi), eps(fast), eps(frozen)))
relaxed_col, fast_col, frozen_col = np.array(table).T[3:]
assert np.all(np.diff(relaxed_col) > 0)
assert np.all(np.diff(fast_col) < 0) and np.all(np.diff(frozen_col) < 0)

# ---- neglected effects
delta = 5e-9                      # trial sixth-order coefficient
be_star = np.sqrt(be**2 - 4 * delta * al)
s_delta = (be_star - be) / (2 * delta)
a6, b6 = a + g * s_delta, b - g * g / be_star
n6 = numeric_coefficients(lambda P, s: energy(P, s, c, delta), 1.0, smax)
assert abs(n6[0] / a6 - 1) < 1e-4 and abs(n6[1] / b6 - 1) < 0.005
delta_limit = ((g * g / b)**2 - be**2) / (-4 * al)
for factor, sign in ((0.95, -1), (1.05, 1)):
    trial = numeric_coefficients(
        lambda P, s: energy(P, s, c, factor * delta_limit), 1.0, smax)[1]
    assert trial * sign > 0
p6_shift = 5 * delta * P_s**4     # from a term delta P^6/6

modulus = 2e5                     # biaxial modulus, J/cm3 (200 GPa), rough
Q = 2e-6                          # electrostriction, (uC/cm2)^-2, rough
clamped = []
for sign in (1, -1):              # strain of A has same / opposite sign to P
    k = 4 * modulus * Q * Q
    b_cl = b + k - (g + sign * k)**2 / (be + k)
    fun = lambda P, s: energy(P, s, c) + modulus*(Q*P**2 + sign*Q*(s - A0**2))**2
    nc = numeric_coefficients(fun, 2.0, smax)
    assert abs(nc[0] / a_eff - 1) < 1e-5 and abs(nc[1] / b_cl - 1) < 1e-4
    clamped.append(b_cl)

curie, dT = 2e5, 50.0             # K, rough Curie constant; K, temperature rise
shift = dT / (EPS0 * curie)
eps_T_a = eps(effective((a + shift, b, al, be, g))[0])
eps_T_both = eps(effective((a + shift, b, al + shift, be, g))[0])
film, layer, eps_layer = 200.0, 1.0, 30.0     # nm, nm, relative
eps_zero = eps(a_eff)
eps_series = film / ((film - layer) / eps_zero + layer / eps_layer)
breakdown = 1.0                   # MV/cm, rough

print("Units: P, A in uC/cm2; E in MV/cm; eps relative")
print(f"a      = {a:.3f} MV/cm/(uC/cm2)")
print(f"alpha  = {al:.3f} MV/cm/(uC/cm2)")
print(f"b      = {b:.2e} MV/cm/(uC/cm2)^3")
print(f"beta   = {be:.2e} MV/cm/(uC/cm2)^3")
print(f"gamma  = {g:.2e} MV/cm/(uC/cm2)^3")
print(f"gamma^2/(b beta) = {g*g/(b*be):.3f}")
print(f"a_eff  = {a_eff:.4f} MV/cm/(uC/cm2)")
print(f"b_eff  = {b_eff:.3e} MV/cm/(uC/cm2)^3")
print(f"A at zero field A0 = {A0:.2f} uC/cm2")
print(f"P_s (divergence)   = {P_s:.2f} uC/cm2")
print(f"P_c (A vanishes)   = {P_c:.2f} uC/cm2")
print(f"polar spinodal P   = {P_polar_spinodal:.2f} uC/cm2")
print(f"E_F forward limit  = {E_F:.4f} MV/cm = {E_F*1e8:.3e} V/m")
print(f"E_A return limit   = {E_A:.4f} MV/cm")
print(f"E_eq equal energy  = {E_eq:.4f} MV/cm")
print(f"P after switching at 1.01 E_F = {P_up:.2f} uC/cm2")
print("E/MV/cm  P/uC/cm2  A/uC/cm2  eps relaxed  fast  frozen")
for row in table:
    print("{:.4f}  {:6.2f}  {:6.2f}  {:7.1f}  {:6.1f}  {:6.1f}".format(*row))
eps_eq = eps(a_eff + 3 * b_eff * branch_P(E_eq)**2)
print(f"eps at E_eq = {eps_eq:.1f}; ratio to zero field = {eps_eq/eps_zero:.3f}")
low = -3 * b_eff / a_eff**3
print(f"low-field rise: d(chi)/chi0 = {low:.3f} (E in MV/cm)^2")
print(f"at 0.1 MV/cm this is {100*low*0.01:.2f} percent")
print(f"random cases: {n_rise} rising, {n_fall} falling")
print("Neglected effects (rough inputs)")
print(f"trial delta = {delta:.1e} MV/cm/(uC/cm2)^5")
print(f"  beta* = {be_star:.3e}, b_eff = {b6:.3e} MV/cm/(uC/cm2)^3")
print(f"  zero-field eps with delta = {eps(a6):.1f}")
print(f"  delta at which b_eff vanishes = {delta_limit:.2e} MV/cm/(uC/cm2)^5")
print(f"  same size P^6 term: shift of 1/chi at P_s / a_eff = {p6_shift/a_eff:.3f}")
print(f"clamping: modulus {modulus/1e3:.0f} GPa, Q {Q*1e4:.2f} m4/C2")
print(f"  b_eff, strains of same sign     = {clamped[0]:.3e} MV/cm/(uC/cm2)^3")
print(f"  b_eff, strains of opposite sign = {clamped[1]:.3e} MV/cm/(uC/cm2)^3")
print(f"heating by {dT:.0f} K, Curie constant {curie:.0e} K")
print(f"  eps if only a shifts = {eps_T_a:.1f}; if a and alpha = {eps_T_both:.1f}")
print(f"film {film:.0f} nm, interface layer {layer:.0f} nm, its eps {eps_layer:.0f}")
print(f"  measured zero-field eps = {eps_series:.1f}")
print(f"breakdown field {breakdown:.1f} MV/cm; E_F/breakdown = {E_F/breakdown:.2f}")
print("all tests passed")
```

Running it gives:

```
Units: P, A in uC/cm2; E in MV/cm; eps relative
a      = -0.050 MV/cm/(uC/cm2)
alpha  = -0.080 MV/cm/(uC/cm2)
b      = 4.00e-05 MV/cm/(uC/cm2)^3
beta   = 5.00e-05 MV/cm/(uC/cm2)^3
gamma  = 6.00e-05 MV/cm/(uC/cm2)^3
gamma^2/(b beta) = 1.800
a_eff  = 0.0460 MV/cm/(uC/cm2)
b_eff  = -3.200e-05 MV/cm/(uC/cm2)^3
A at zero field A0 = 40.00 uC/cm2
P_s (divergence)   = 21.89 uC/cm2
P_c (A vanishes)   = 36.51 uC/cm2
polar spinodal P   = 20.41 uC/cm2
E_F forward limit  = 0.6713 MV/cm = 6.713e+07 V/m
E_A return limit   = 0.1217 MV/cm
E_eq equal energy  = 0.5162 MV/cm
P after switching at 1.01 E_F = 40.81 uC/cm2
E/MV/cm  P/uC/cm2  A/uC/cm2  eps relaxed  fast  frozen
0.0000    0.00   40.00    246.5   246.5   246.5
0.1678    3.68   39.80    253.7   243.1   238.5
0.3356    7.60   39.12    280.2   232.6   218.7
0.5035   12.21   37.70    357.5   213.5   195.2
0.6042   15.96   35.97    525.5   194.9   181.7
eps at E_eq = 368.7; ratio to zero field = 1.496
low-field rise: d(chi)/chi0 = 0.986 (E in MV/cm)^2
at 0.1 MV/cm this is 0.99 percent
random cases: 34 rising, 26 falling
Neglected effects (rough inputs)
trial delta = 5.0e-09 MV/cm/(uC/cm2)^5
  beta* = 6.403e-05, b_eff = -1.622e-05 MV/cm/(uC/cm2)^3
  zero-field eps with delta = 331.4
  delta at which b_eff vanishes = 1.75e-08 MV/cm/(uC/cm2)^5
  same size P^6 term: shift of 1/chi at P_s / a_eff = 0.125
clamping: modulus 200 GPa, Q 0.02 m4/C2
  b_eff, strains of same sign     = -3.188e-05 MV/cm/(uC/cm2)^3
  b_eff, strains of opposite sign = -1.744e-05 MV/cm/(uC/cm2)^3
heating by 50 K, Curie constant 2e+05 K
  eps if only a shifts = 232.3; if a and alpha = 249.6
film 200 nm, interface layer 1 nm, its eps 30
  measured zero-field eps = 237.9
breakdown field 1.0 MV/cm; E_F/breakdown = 0.67
all tests passed
```
